# Relaxation-Oscillation Frequency of a Semiconductor Laser from Linearised Rate Equations: a program that tests the result

```python
# Result under test: small oscillations of a single-mode laser about its steady
# state have natural angular frequency w_R with w_R^2 = v_g a S / tau_p (ideal
# model), plus closed-form corrections from gain compression and spontaneous
# emission.
# N: carrier density, S: photons per mode volume (both cm^-3), v_g: group
# velocity, g: material gain, a = dg/dN, a_p = -dg/dS, tau_p: photon lifetime,
# Gamma: confinement factor, tau: differential carrier lifetime, gamma: damping
# rate (amplitudes decay as exp(-gamma t/2)). Internal units: cm, s, A.
import numpy as np
from scipy.constants import c, e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

GROUP_INDEX = 4.0
VG = 100 * c / GROUP_INDEX
VOLUME, ETA = 1e-11, 0.8
N_TR, G0 = 2e18, 1500.0
A, B, C = 1e8, 1e-10, 1e-29
LINEAR_SLOPE = 3e-16
ideal = dict(Gamma=0.05, tau_p=2e-12, eps=0.0, beta=0.0, linear=False)
full = dict(ideal, eps=1.5e-17, beta=1e-4)


def gain(N, S, p):
    if p["linear"]:
        base = LINEAR_SLOPE * (N - N_TR)
    else:
        base = G0 * np.log(N / N_TR)
    return base / (1 + p["eps"] * S)


def recombination(N):
    return A * N + B * N**2 + C * N**3


def rates(N, S, current, p):
    stimulated = VG * gain(N, S, p) * S
    dN = ETA * current / (e * VOLUME) - recombination(N) - stimulated
    dS = p["Gamma"] * (stimulated + p["beta"] * B * N**2) - S / p["tau_p"]
    return np.array([dN, dS])


def steady(S, p):
    """Carrier density and current that sustain photon density S."""
    N = brentq(lambda n: rates(n, S, 0.0, p)[1] / S, 0.5 * N_TR, 50 * N_TR,
               xtol=1.0, rtol=1e-15)
    current = e * VOLUME / ETA * (recombination(N) + VG * gain(N, S, p) * S)
    return N, current


def jacobian(S, p):
    """Complex-step derivatives of the nonlinear rates at the steady state."""
    N, current = steady(S, p)
    h = 1e-10
    col_N = rates(N + 1j * h, S + 0j, current, p).imag / h
    col_S = rates(N + 0j, S + 1j * h, current, p).imag / h
    return np.column_stack([col_N, col_S])


def derived(S, p):
    """Closed formulas for logarithmic gain: terms of w_R^2, gamma, a, tau."""
    N, _ = steady(S, p)
    G, tp = p["Gamma"], p["tau_p"]
    g = gain(N, S, p)
    a = G0 / (N * (1 + p["eps"] * S))
    ap = p["eps"] * g / (1 + p["eps"] * S)
    inv_tau = A + 2 * B * N + 3 * C * N**2
    rsp, drsp = p["beta"] * B * N**2, 2 * p["beta"] * B * N
    photon_damping = G * VG * ap * S + G * rsp / S
    terms = np.array([VG * a * S / tp, photon_damping * inv_tau,
                      G * drsp * VG * (g - ap * S)])
    return terms, inv_tau + VG * a * S + photon_damping, a, 1 / inv_tau


def measured_ringing(S, p):
    """Period and decay read from the nonlinear transient."""
    N, current = steady(S, p)
    sol = solve_ivp(lambda t, y: rates(y[0], y[1], current, p), (0, 6e-10),
                    [N * (1 + 1e-6), S], method="DOP853", rtol=1e-12,
                    atol=[1e4, 1e1], max_step=2e-12, dense_output=True)
    assert sol.success

    def deviation(t):
        return sol.sol(t)[1] - S

    grid = np.linspace(5e-12, 5.9e-10, 600)
    values = np.array([deviation(t) for t in grid])
    cross = np.where(values[:-1] * values[1:] < 0)[0][:2]
    z = [brentq(deviation, grid[i], grid[i + 1], xtol=1e-19, rtol=1e-12)
         for i in cross]
    period = 2 * (z[1] - z[0])
    t0 = z[0] / 2
    gamma = 2 * np.log(deviation(t0) / deviation(t0 + period)) / period
    return 2 * np.pi / period, gamma


def close(x, y, tol):
    return abs(x / y - 1) < tol


def ghz(w):
    return w / (2 * np.pi * 1e9)


S0 = 1e15
print(f"group index {GROUP_INDEX:.1f}; group velocity {VG:.4e} cm/s")
print(f"active volume {VOLUME:.1e} cm^3; injection efficiency {ETA}")
print(f"gain constant {G0:.0f} cm^-1; transparency density {N_TR:.1e} cm^-3")
print(f"recombination A {A:.0e} s^-1, B {B:.0e} cm^3/s, C {C:.0e} cm^6/s")
print(f"confinement factor {ideal['Gamma']}")
print(f"photon lifetime {ideal['tau_p']*1e12:.1f} ps")
print(f"full model: compression {full['eps']:.1e} cm^3, beta {full['beta']:.0e}")
print(f"photon density {S0:.1e} cm^-3")

# Jacobian and nonlinear transient against the closed formulas.
for name, p in (("ideal", ideal), ("full", full)):
    terms, gamma, a, tau = derived(S0, p)
    w2 = terms.sum()
    J = jacobian(S0, p)
    assert close(np.linalg.det(J), w2, 1e-9)
    assert close(-np.trace(J), gamma, 1e-9)
    ring, decay = measured_ringing(S0, p)
    ring_formula = np.sqrt(w2 - gamma**2 / 4)
    assert close(ring, ring_formula, 1e-3)
    assert close(decay, gamma, 2e-3)
    N, current = steady(S0, p)
    print(f"{name}: N {N:.4e} cm^-3, gain {gain(N, S0, p):.1f} cm^-1")
    print(f"{name}: differential gain {a:.4e} cm^2, current {current*1e3:.3f} mA")
    print(f"{name}: carrier lifetime {tau*1e12:.1f} ps")
    print(f"{name}: stimulated lifetime {1e12/(VG*a*S0):.1f} ps")
    print(f"{name}: w_R {np.sqrt(w2)*1e-9:.3f} rad/ns, f_R {ghz(w2**.5):.4f} GHz")
    print(f"{name}: f from leading term {ghz(terms[0]**.5):.4f} GHz")
    print(f"{name}: damping gamma {gamma*1e-9:.4f} ns^-1, "
          f"transient {decay*1e-9:.4f} ns^-1")
    print(f"{name}: ringing formula {ghz(ring_formula):.4f} GHz, "
          f"transient {ghz(ring):.4f} GHz")
    if name == "full":
        print(f"full: corrections to w_R^2 / leading term: damping product "
              f"{terms[1]/terms[0]:.3e}, spontaneous slope {terms[2]/terms[0]:.3e}")

# Strong corrections: every term of the general formula must matter.
strong = dict(ideal, eps=1e-16, beta=0.02)
terms, gamma, _, _ = derived(1e14, strong)
J = jacobian(1e14, strong)
assert min(terms[1:]) > 0.02 * terms[0]
assert close(np.linalg.det(J), terms.sum(), 1e-9)
assert close(-np.trace(J), gamma, 1e-9)

# Phase lead of carriers over photons in the ideal oscillation.
values, vectors = np.linalg.eig(jacobian(S0, ideal))
k = int(np.argmax(values.imag))
lead = np.degrees(np.angle(vectors[0, k] / vectors[1, k]))
terms, gamma, a_ideal, tau = derived(S0, ideal)
assert close(lead, 90 + np.degrees(np.arcsin(gamma / 2 / terms.sum()**.5)), 1e-7)
print(f"ideal: carriers lead photons by {lead:.2f} degrees")


# Edges of the ringing range from the sign change of the discriminant.
def discriminant(log_S, p):
    J = jacobian(10**log_S, p)
    return (np.trace(J)**2 - 4 * np.linalg.det(J)) * 1e-18


root = np.sqrt(1 - ideal["tau_p"] / tau)
edges = []
for sign, lo, hi in ((-1, 10, 14), (1, 17, 19)):
    edge = 10**brentq(discriminant, lo, hi, args=(ideal,), xtol=1e-12)
    formula = (1 + sign * root)**2 / (ideal["tau_p"] * VG * a_ideal)
    assert close(edge, formula, 1e-6)
    edges.append(edge)
full_edge = 10**brentq(discriminant, np.log10(2e11), 13, args=(full,), xtol=1e-12)
assert full_edge > edges[0]
print(f"ideal ringing range: S {edges[0]:.3e} to {edges[1]:.3e} cm^-3")
print(f"full model lower ringing edge: S {full_edge:.3e} cm^-3")

# Peak of the current-modulation response, found by direct linear solution.
J = jacobian(S0, full)


def minus_response(f):
    matrix = 2j * np.pi * f * 1e9 * np.eye(2) - J
    return -abs(np.linalg.solve(matrix, np.array([1e10, 0]))[1])


peak = minimize_scalar(minus_response, bounds=(0.1, 20), method="bounded",
                       options={"xatol": 1e-9}).x
terms, gamma, _, _ = derived(S0, full)
peak_formula = ghz(np.sqrt(terms.sum() - gamma**2 / 2))
assert close(peak, peak_formula, 1e-5)
print(f"full: response peak {peak:.4f} GHz, formula {peak_formula:.4f} GHz")
print(f"full: peak height over zero-frequency response "
      f"{minus_response(peak)/minus_response(0.0):.3f}")

# Dependence on photon density.
for S in (2.5e14, 1e15, 4e15):
    fi = ghz(np.sqrt(np.linalg.det(jacobian(S, ideal))))
    Jf = jacobian(S, full)
    print(f"S {S:.1e} cm^-3: f_R ideal {fi:.3f}, full "
          f"{ghz(np.linalg.det(Jf)**.5):.3f} GHz; full gamma "
          f"{-np.trace(Jf)*1e-9:.2f} ns^-1")
assert close(np.linalg.det(jacobian(4e15, ideal)),
             16 * np.linalg.det(jacobian(2.5e14, ideal)), 1e-9)


# Current form of the law, and the role of the photon lifetime.
def excess_current(S, p):
    return steady(S, p)[1] - steady(1.0, p)[1]


frequencies = []
for tp in (2e-12, 1.5e-12):
    p = dict(ideal, tau_p=tp)
    S = S0 * tp / ideal["tau_p"]
    extra = excess_current(S, p)
    assert close(extra, excess_current(S0, ideal), 1e-9)
    a = derived(S, p)[2]
    w2 = np.linalg.det(jacobian(S, p))
    assert close(w2, p["Gamma"] * VG * a * ETA * extra / (e * VOLUME), 1e-9)
    frequencies.append(ghz(w2**.5))
    print(f"tau_p {tp*1e12:.1f} ps: threshold {steady(1.0, p)[1]*1e3:.3f} mA, "
          f"excess {extra*1e3:.3f} mA, S {S:.2e} cm^-3")
    print(f"tau_p {tp*1e12:.1f} ps: N {steady(S, p)[0]:.4e} cm^-3, "
          f"a {a:.4e} cm^2, f_R {frequencies[-1]:.4f} GHz")
assert frequencies[1] < frequencies[0]

# Constant differential gain: lifetime drops out at equal excess current, and
# the confinement factor drops out at equal photon density.
line = dict(ideal, linear=True)
short = dict(line, tau_p=1e-12)
wide = dict(line, Gamma=0.10)
reference = np.linalg.det(jacobian(S0, line))
assert close(excess_current(S0, line), excess_current(S0 / 2, short), 1e-9)
assert close(np.linalg.det(jacobian(S0 / 2, short)), reference, 1e-9)
assert close(np.linalg.det(jacobian(S0, wide)), reference, 1e-9)
print(f"linear gain, slope {LINEAR_SLOPE:.1e} cm^2: f_R {ghz(reference**.5):.4f} "
      f"GHz at tau_p 2 ps")
print(f"linear gain, same excess current: f_R "
      f"{ghz(np.linalg.det(jacobian(S0/2, short))**.5):.4f} GHz at tau_p 1 ps")

print("OK")
```

Printed output:

```
group index 4.0; group velocity 7.4948e+09 cm/s
active volume 1.0e-11 cm^3; injection efficiency 0.8
gain constant 1500 cm^-1; transparency density 2.0e+18 cm^-3
recombination A 1e+08 s^-1, B 1e-10 cm^3/s, C 1e-29 cm^6/s
confinement factor 0.05
photon lifetime 2.0 ps
full model: compression 1.5e-17 cm^3, beta 1e-04
photon density 1.0e+15 cm^-3
ideal: N 4.8678e+18 cm^-3, gain 1334.3 cm^-1
ideal: differential gain 3.0814e-16 cm^2, current 28.058 mA
ideal: carrier lifetime 560.4 ps
ideal: stimulated lifetime 433.0 ps
ideal: w_R 33.982 rad/ns, f_R 5.4083 GHz
ideal: f from leading term 5.4083 GHz
ideal: damping gamma 4.0939 ns^-1, transient 4.0939 ns^-1
ideal: ringing formula 5.3985 GHz, transient 5.3985 GHz
full: N 4.9331e+18 cm^-3, gain 1334.2 cm^-1
full: differential gain 2.9957e-16 cm^2, current 28.293 mA
full: carrier lifetime 550.5 ps
full: stimulated lifetime 445.4 ps
full: w_R 33.706 rad/ns, f_R 5.3645 GHz
full: f from leading term 5.3326 GHz
full: damping gamma 11.4631 ns^-1, transient 11.4631 ns^-1
full: ringing formula 5.2864 GHz, transient 5.2864 GHz
full: corrections to w_R^2 / leading term: damping product 1.198e-02, spontaneous slope 4.329e-05
ideal: carriers lead photons by 93.45 degrees
ideal ringing range: S 6.906e+11 to 8.644e+17 cm^-3
full model lower ringing edge: S 2.308e+12 cm^-3
full: response peak 5.2071 GHz, formula 5.2071 GHz
full: peak height over zero-frequency response 2.984
S 2.5e+14 cm^-3: f_R ideal 2.704, full 2.711 GHz; full gamma 4.28 ns^-1
S 1.0e+15 cm^-3: f_R ideal 5.408, full 5.365 GHz; full gamma 11.46 ns^-1
S 4.0e+15 cm^-3: f_R ideal 10.817, full 10.296 GHz; full gamma 38.49 ns^-1
tau_p 2.0 ps: threshold 8.031 mA, excess 20.027 mA, S 1.00e+15 cm^-3
tau_p 2.0 ps: N 4.8678e+18 cm^-3, a 3.0814e-16 cm^2, f_R 5.4083 GHz
tau_p 1.5 ps: threshold 15.521 mA, excess 20.027 mA, S 7.50e+14 cm^-3
tau_p 1.5 ps: N 6.5480e+18 cm^-3, a 2.2908e-16 cm^2, f_R 4.6631 GHz
linear gain, slope 3.0e-16 cm^2: f_R 5.3364 GHz at tau_p 2 ps
linear gain, same excess current: f_R 5.3364 GHz at tau_p 1 ps
OK
```
